# Saturated void length in a confined line under electromigration: verification in Python

```python
# Result under test: a void at the cathode end of a confined line saturates at
#     void = G L^2/(2 B) + sigma0 L/B
# void: void volume over section area, which is the gap length only if the
# void spans the whole section (a short void may gather along an edge instead);
# L: line length; B: effective modulus of the encased line (d sigma = -B dC/C);
# sigma0: initial tension; G = |Z*| e rho j / Omega: stress gradient that
# balances the electron wind. Tension is positive, cathode at x = 0.
# Scaled variables: stress/B, length/L, time*kappa/L^2, kappa = D B Omega/(kT),
# s = sigma0/B, g = G L/B.
import numpy as np
import sympy as sp
from scipy.constants import e, k
from scipy.optimize import minimize


def evolve(stress, g, void_open, surface_stress=0.0, duration=8.0, dt=0.002):
    """Finite volumes, implicit Euler; returns stress, times, void length."""
    n = len(stress)
    h = 1.0 / n

    def fluxes(values):
        f = np.zeros(n + 1)
        f[1:-1] = np.diff(values) / h + g
        if void_open:
            f[0] = (values[0] - surface_stress) / (h / 2) + g
        return f

    def rate(values):
        return np.diff(fluxes(values)) / h

    offset = rate(np.zeros(n))
    matrix = np.array([rate(row) - offset for row in np.eye(n)]).T
    propagator = np.linalg.inv(np.eye(n) - dt * matrix)
    steps = int(round(duration / dt))
    void = np.zeros(steps + 1)
    for i in range(steps):
        stress = propagator @ (stress + dt * offset)
        void[i + 1] = void[i] + dt * fluxes(stress)[0]
    return stress, dt * np.arange(steps + 1), void


def minimum_energy_state(s, g, wall_energy=0.0, n=20):
    """Minimise stored energy minus wind work over atom density and void length.
    Neither the stress slope nor the stress at the void surface is imposed."""
    mid = (np.arange(n) + 0.5) / n

    def energy(v):
        c, void = v[:n], v[n]
        x = void + (1 - void) * mid
        density = c * np.log(c) - c + 1 - g * x * c
        return (1 - void) * density.sum() + n * wall_energy * void

    def atom_balance(v):
        return (1 - v[n]) * v[:n].mean() - np.exp(-s)

    start = np.append(np.full(n, np.exp(-s) / 0.9), 0.1)
    found = minimize(energy, start, method="SLSQP", jac="3-point",
                     bounds=[(0.3, 3.0)] * n + [(0.0, 0.9)],
                     constraints={"type": "eq", "fun": atom_balance},
                     options={"ftol": 1e-13, "maxiter": 1000})
    v = found.x
    assert abs(atom_balance(v)) < 1e-7
    x = v[n] + (1 - v[n]) * mid
    slope, intercept = np.polyfit(x, -np.log(v[:n]), 1)
    return v[n], slope, intercept + slope * v[n]


def void_nonlinear(s, g):
    """Closed form with C ~ exp(-stress/B) and the shortened metal length."""
    return 1 - np.log1p(g * np.exp(-s)) / g


# ---- Example: rough typical values for a TaN-lined copper line ----
length = 50e-6            # m
width, height = 200e-9, 300e-9
liner = 5e-9              # TaN thickness on the bottom and both sides, m
current_density = 1e10    # A/m^2
charge_number = 1.0       # |Z*|
rho_metal = 2.8e-8        # ohm m
rho_liner = 2.5e-6        # ohm m
atom_volume = 1.18e-29    # m^3
modulus = 20e9            # Pa
sigma0 = 100e6            # Pa
T_use, T_test = 378.0, 573.0
D_test = 1e-16            # m^2/s at T_test
barrier = 0.9             # eV
surface_energy = 1.5      # J/m^2
mismatch = 14e-6          # linear thermal expansion mismatch, 1/K
heat_loss = 2.5           # W/(m K), per length of line into the dielectric
k_metal = 300.0           # W/(m K)

wind_force = charge_number * e * rho_metal * current_density
G = wind_force / atom_volume
s, g = sigma0 / modulus, G * length / modulus
wind_part = G * length**2 / (2 * modulus)
tension_part = sigma0 * length / modulus
void = wind_part + tension_part
peak = sigma0 + G * length / 2

# ---- Transport tests ----
cells = 100
uniform = np.full(cells, s)
blocked, _, _ = evolve(uniform, g, False)
peak_numeric = (1.5 * blocked[0] - 0.5 * blocked[1]) * modulus
assert abs(peak_numeric / peak - 1) < 1e-6
final, times, growth = evolve(uniform, g, True)
_, _, growth_late = evolve(blocked, g, True)
void_numeric = growth[-1] * length
void_late = growth_late[-1] * length
assert abs(void_numeric / void - 1) < 1e-6
assert abs(void_late / void - 1) < 1e-6
centres = (np.arange(cells) + 0.5) / cells
assert np.max(np.abs(final + g * centres)) < 1e-6 * g

remaining = growth[-1] - np.interp([1.0, 2.0], times, growth)
decay = np.log(remaining[0] / remaining[1])
assert abs(decay / (np.pi**2 / 4) - 1) < 0.01  # first-order time stepping
tau_scaled = 4 / np.pi**2
fraction = np.interp(tau_scaled, times, growth) / growth[-1]
_, t2, growth2 = evolve(uniform, g, True, dt=0.004)
fraction2 = np.interp(tau_scaled, t2, growth2) / growth2[-1]
assert abs(fraction - fraction2) < 0.005

# ---- Energy tests at deliberately large stress ----
s_big, g_big = 0.1, 0.3
void_min, slope_min, surface_min = minimum_energy_state(s_big, g_big)
void_closed = void_nonlinear(s_big, g_big)
assert abs(void_min - void_closed) < 1e-4
assert abs(slope_min / (-g_big) - 1) < 1e-3
assert abs(surface_min) < 1e-4
wall = 0.03
void_wall, _, surface_wall = minimum_energy_state(s_big, g_big, wall)
assert abs(surface_wall - wall) < wall**2  # equality holds to first order
assert void_wall < void_min

# ---- Expansion of the nonlinear result ----
eps, S, Q = sp.symbols("eps S Q", positive=True)
closed = 1 - sp.log(1 + eps * Q * sp.exp(-eps * S)) / (eps * Q)
series = sp.expand(sp.series(closed, eps, 0, 3).removeO())
assert sp.simplify(series.coeff(eps, 0)) == 0
assert sp.simplify(series.coeff(eps, 1) - S - Q / 2) == 0
second = S**2 / 2 + S * Q + Q**2 / 3
assert sp.simplify(series.coeff(eps, 2) + second) == 0
void_full = void_nonlinear(s, g) * length

# ---- Neglected effects for the example ----
area = width * height
sigma_s = surface_energy * 2 * (width + height) / area  # complete wetting; upper bound for a long void, as metal stays in the corners
_, _, growth_cap = evolve(uniform, g, True, surface_stress=sigma_s / modulus)
void_cap = growth_cap[-1] * length
assert abs((void - void_cap) / (sigma_s * length / modulus) - 1) < 1e-5
flaw_radius = 2 * surface_energy / peak
thermal_shift = 3 * mismatch * length
stress_shift = 3 * mismatch * modulus

area_liner = liner * (width + 2 * height)
R_line = rho_metal * length / area
R_liner = rho_liner * void / area_liner
R_added = R_liner - rho_metal * void / area
current = current_density * area
liner_heating = current**2 * rho_liner / area_liner / heat_loss
edge_heating = current**2 * R_liner / (2 * np.sqrt(k_metal * area * heat_loss))


def time_constant(T):
    D = D_test * np.exp(-barrier * e / k * (1 / T - 1 / T_test))
    kappa = D * modulus * atom_volume / (k * T)
    return D, tau_scaled * length**2 / kappa


D_use, tau_use = time_constant(T_use)
_, tau_test = time_constant(T_test)


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (rough typical values, TaN-lined copper line)")
show("line length L", length * 1e6, "um")
show("line width", width * 1e9, "nm")
show("line height", height * 1e9, "nm")
show("TaN liner thickness", liner * 1e9, "nm")
show("current density", current_density * 1e-10, "MA/cm2")
show("effective charge number |Z*|", charge_number, "")
show("metal resistivity", rho_metal * 1e8, "uohm cm")
show("TaN resistivity", rho_liner * 1e8, "uohm cm")
show("atomic volume", atom_volume * 1e27, "nm3")
show("effective modulus B", modulus * 1e-9, "GPa")
show("initial tension sigma0", sigma0 * 1e-6, "MPa")
show("surface energy", surface_energy, "J/m2")
show("thermal expansion mismatch", mismatch * 1e6, "ppm/K")
show("activation energy", barrier, "eV")
show("diffusivity at 573 K", D_test * 1e4, "cm2/s")
show("heat loss coefficient", heat_loss, "W/(m K)")
show("metal thermal conductivity", k_metal, "W/(m K)")
print("RESULTS")
show("wind force per atom", wind_force / e * 1e-9, "eV/nm")
show("stress gradient G", G * 1e-12, "MPa/um")
show("stress difference G L", G * length * 1e-6, "MPa")
show("peak tension before the void", peak * 1e-6, "MPa")
show("same, from transport solution", peak_numeric * 1e-6, "MPa")
show("wind part of void", wind_part * 1e9, "nm")
show("initial-tension part of void", tension_part * 1e9, "nm")
show("saturated void length", void * 1e9, "nm")
show("transport, void opened at once", void_numeric * 1e9, "nm")
show("transport, void opened late", void_late * 1e9, "nm")
show("length where both parts are equal", 2 * sigma0 / G * 1e6, "um")
for trial in (10e-6, 25e-6, 100e-6):
    value = (G * trial**2 / 2 + sigma0 * trial) / modulus
    show(f"void length for L = {trial * 1e6:.0f} um", value * 1e9, "nm")
print("LARGE-STRESS TEST (sigma0/B = 0.1, G L/B = 0.3)")
show("void/L from energy minimum", void_min, "", ".5f")
show("void/L from nonlinear formula", void_closed, "", ".5f")
show("void/L from linear formula", s_big + g_big / 2, "", ".5f")
print("NEGLECTED EFFECTS AND TIME")
show("void length from nonlinear formula", void_full * 1e9, "nm")
show("upper bound on capillary stress, long void, complete wetting", sigma_s * 1e-6, "MPa")
show("void length with that stress", void_cap * 1e9, "nm")
show("flaw radius opened by peak tension", flaw_radius * 1e9, "nm")
show("loss of tension per kelvin of heating", stress_shift * 1e-6, "MPa/K")
show("loss of void length per kelvin", thermal_shift * 1e9, "nm/K")
show("line resistance without void", R_line, "ohm")
show("resistance added by void, no metal left in corners", R_added, "ohm")
show("liner heating, all heat to dielectric", liner_heating, "K", ".2g")
show("metal-edge heating, all heat to metal", edge_heating, "K", ".2g")
show("diffusivity at 378 K", D_use * 1e4, "cm2/s", ".2g")
show("time constant at 378 K", tau_use / (365.25 * 86400), "years", ".2g")
show("time constant at 573 K", tau_test / 3600, "hours", ".2g")
show("share of void grown after one constant", 100 * fraction, "%", ".3g")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough typical values, TaN-lined copper line)
line length L: 50 um
line width: 200 nm
line height: 300 nm
TaN liner thickness: 5 nm
current density: 1 MA/cm2
effective charge number |Z*|: 1
metal resistivity: 2.8 uohm cm
TaN resistivity: 250 uohm cm
atomic volume: 0.0118 nm3
effective modulus B: 20 GPa
initial tension sigma0: 100 MPa
surface energy: 1.5 J/m2
thermal expansion mismatch: 14 ppm/K
activation energy: 0.9 eV
diffusivity at 573 K: 1e-12 cm2/s
heat loss coefficient: 2.5 W/(m K)
metal thermal conductivity: 300 W/(m K)
RESULTS
wind force per atom: 2.8e-07 eV/nm
stress gradient G: 3.802 MPa/um
stress difference G L: 190.1 MPa
peak tension before the void: 195 MPa
same, from transport solution: 195 MPa
wind part of void: 237.6 nm
initial-tension part of void: 250 nm
saturated void length: 487.6 nm
transport, void opened at once: 487.6 nm
transport, void opened late: 487.6 nm
length where both parts are equal: 52.61 um
void length for L = 10 um: 59.5 nm
void length for L = 25 um: 184.4 nm
void length for L = 100 um: 1450 nm
LARGE-STRESS TEST (sigma0/B = 0.1, G L/B = 0.3)
void/L from energy minimum: 0.19948
void/L from nonlinear formula: 0.19947
void/L from linear formula: 0.25000
NEGLECTED EFFECTS AND TIME
void length from nonlinear formula: 483.1 nm
upper bound on capillary stress, long void, complete wetting: 25 MPa
void length with that stress: 425.1 nm
flaw radius opened by peak tension: 15.38 nm
loss of tension per kelvin of heating: 0.84 MPa/K
loss of void length per kelvin: 2.1 nm/K
line resistance without void: 23.33 ohm
resistance added by void, no metal left in corners: 304.5 ohm
liner heating, all heat to dielectric: 90 K
metal-edge heating, all heat to metal: 8.2 K
diffusivity at 378 K: 8.2e-17 cm2/s
time constant at 378 K: 86 years
time constant at 573 K: 94 hours
share of void grown after one constant: 66.1 %
finished without a failed check
```
